# The Pao-Sah current of a long undoped double-gate transistor in closed form

**Result.** An undoped film of thickness $t$ and permittivity $\varepsilon$ lies between two equal gates, each with insulator capacitance $C$ per area. For channel width $W$ (the fin height), length $L$ and constant mobility $\mu$, the drain current is

$$I=\mu\frac WL\,\frac{16\varepsilon\phi^2}{t}\,[g(\beta_s)-g(\beta_d)],\qquad g(\beta)=\beta\tan\beta-\frac{\beta^2}{2}+r\beta^2\tan^2\beta, \tag{1}$$

with $\phi=kT/q$ and $r=\varepsilon/(Ct)$. The source and drain parameters are the roots in $(0,\pi/2)$ of

$$\frac{U-V}{2\phi}=\tfrac12\ln\frac2a+\ln\beta-\ln\cos\beta+2r\beta\tan\beta,\qquad a=\frac{qn_it^2}{4\varepsilon\phi}, \tag{2}$$

at $V=0$ and $V=V_{ds}$. Here $U$ is the gate voltage minus the work-function offset and $n_i$ is the intrinsic density. The current is explicit in $\beta$, while $\beta$ follows from one implicit equation per channel end.

## 1. The simple case: too few electrons to bend the potential

The source is grounded, $y$ runs from source to drain, and $x$ runs across the film, $|x|<t/2$. The potential $\psi$ is zero where the intrinsic level meets the source Fermi level. Electrons obey Boltzmann statistics with quasi-Fermi potential $V$:

$$n=n_ie^{(\psi-V)/\phi}.$$

No current flows across the film, so $V$ depends on $y$ alone. Counting current positive from drain to source, its density is $q\mu n\,dV/dy$. Let $Q=\int qn\,dx$ be the magnitude of the electron charge per film area, both halves together. Then $I=\mu WQ\,dV/dy$. Without generation or gate leakage $I$ is the same at every $y$, and integration from $0$ to $L$ gives the Pao-Sah double integral

$$I=\mu\frac WL\int_0^{V_{ds}}dV\int_{-t/2}^{t/2}qn\,dx. \tag{3}$$

If the electron charge is negligible, no field crosses the insulators and $\psi=U$ throughout the film. Then $Q=qn_it\,e^{(U-V)/\phi}$ and

$$I=\mu\frac WL\,qn_it\phi\,e^{U/\phi}\left(1-e^{-V_{ds}/\phi}\right). \tag{4}$$

This current is proportional to thickness, because the whole film conducts, and independent of $C$. The general formula must reduce to it.

## 2. Let the electrons bend the potential

In a long channel the curvature of $\psi$ along $y$ is negligible beside that along $x$ (gradual channel). With no dopants, no fixed charge and negligible holes, Poisson's equation is $\varepsilon\psi_{xx}=qn$. Setting $u=(\psi-V)/\phi$ and $s=2x/t$ turns it into

$$u''=a\,e^u,\qquad u'(0)=0,$$

where the prime is $d/ds$ and the second condition is symmetry. Multiplying by $u'$ and integrating from the mid-plane, where $u=u_0$, gives

$$\tfrac12u'^2=a(e^u-e^{u_0}).$$

For $s>0$ the positive root applies. Put $w=e^{-(u-u_0)/2}$, so that $w'=-\tfrac12wu'$ and $e^u-e^{u_0}=e^{u_0}(1-w^2)/w^2$. Then

$$w'=-\sqrt{\tfrac a2}\,e^{u_0/2}\sqrt{1-w^2}\equiv-\beta\sqrt{1-w^2}.$$

With $w(0)=1$ and a bent potential the solution is $w=\cos\beta s$. Since $e^{-u_0/2}=\sqrt{a/2}/\beta$,

$$u(s)=-2\ln\left[\sqrt{\frac a2}\,\frac{\cos\beta s}{\beta}\right],\qquad u'(s)=2\beta\tan\beta s. \tag{5}$$

The potential stays finite up to the surface if $\beta<\pi/2$. The definition $\beta^2=(a/2)e^{u_0}$ shows that $\beta^2$ measures the mid-plane density.

At the surface the displacement is continuous:

$$C(U-\psi_s)=\varepsilon\psi_x=\frac{2\varepsilon\phi}{t}u'(1).$$

Dividing by $C\phi$ gives $(U-V)/\phi-u(1)=2ru'(1)=4r\beta\tan\beta$. Inserting $u(1)$ from (5) and halving yields (2). The derivative of its right side,

$$\frac1\beta+\tan\beta+2r\frac{d(\beta\tan\beta)}{d\beta},$$

is positive on $(0,\pi/2)$, and the right side runs from $-\infty$ to $+\infty$. Hence each bias has one root.

Gauss's law over both surfaces gives the charge:

$$Q=2\varepsilon\psi_x(t/2)=\frac{8\varepsilon\phi}{t}\,\beta\tan\beta. \tag{6}$$

**Limit.** For small $\beta$, (2) reduces to $\beta^2\simeq(a/2)e^{(U-V)/\phi}$, and (6) gives $Q\simeq(4\varepsilon\phi a/t)e^{(U-V)/\phi}=qn_it\,e^{(U-V)/\phi}$, the flat-film charge.

## 3. Let $V$ vary along the channel

At fixed gate voltage, differentiating (2) gives

$$\frac{dV}{d\beta}=-2\phi\left[\frac1\beta+\tan\beta+2r\frac{d(\beta\tan\beta)}{d\beta}\right].$$

The minus sign says that $\beta$ falls towards the drain; it is absorbed by exchanging the limits. With (6),

$$\int_0^{V_{ds}}Q\,dV=\frac{16\varepsilon\phi^2}{t}\int_{\beta_d}^{\beta_s}\left[\tan\beta+\beta\tan^2\beta+r\frac{d(\beta\tan\beta)^2}{d\beta}\right]d\beta.$$

For the middle term use $\tan^2\beta=\sec^2\beta-1$ and integrate by parts:

$$\int\beta\tan^2\beta\,d\beta=\beta\tan\beta-\int\tan\beta\,d\beta-\frac{\beta^2}2.$$

The remaining integral of $\tan\beta$ cancels the first term of the integrand. What is left is $g$, which proves (1).

**Limit below threshold.** Let $z=(a/2)e^{(U-V)/\phi}$. Twice equation (2), expanded for small $\beta$, reads $\ln z=\ln\beta^2+(1+4r)\beta^2+\dots$, so $\beta^2=z-(1+4r)z^2+\dots$. Also $g=\beta^2/2+(\tfrac13+r)\beta^4+\dots$, and therefore

$$g=\frac z2\left[1-\left(\tfrac13+2r\right)z+\dots\right]. \tag{7}$$

The leading term restores (4), since $(16\varepsilon\phi^2/t)(a/4)=qn_it\phi$.

**Limit above threshold.** Write $P=\beta\tan\beta$ and $V_o=Q/(2C)=4r\phi P$, the voltage across each insulator. Since $\beta/\cos\beta=P/\sin\beta$, equation (2) becomes, without approximation,

$$U-V=V_o+\phi\ln\frac2a+2\phi\ln\frac{P}{\sin\beta}. \tag{8}$$

The term $rP^2$ in $g$ contributes $(16\varepsilon\phi^2/t)rP^2=CV_o^2$. If it dominates at the source ($rP\gg1$) and the drain term is negligible, $I\simeq\mu(W/L)CV_o^2$: two gates, each giving the square law $\tfrac12CV_o^2$. The effective threshold $U-V_o$ at the source is not constant; it rises logarithmically with charge.

Substituting $P=V_o/(4r\phi)$ into (8) also removes the thickness from the leading terms:

$$U-V=V_o+\phi\ln\frac{C^2V_o^2}{2\varepsilon\phi qn_i}-2\phi\ln\sin\beta. \tag{9}$$

As $\beta\to\pi/2$ the last term vanishes and each surface carries its charge as if the other were absent. Below threshold the charge scales with $t$; far above it, at fixed $C$ and $U-V$, the charge loses that dependence.

## 4. Drift, diffusion and conductances

Using (6) to replace $\beta\tan\beta$ gives the equivalent form

$$I=\mu\frac WL\left[\frac{Q^2}{4C}+2\phi Q-\frac{8\varepsilon\phi^2\beta^2}{t}\right]_{\rm drain}^{\rm source}.$$

The bracket means source value minus drain value. From the Boltzmann relation, $n\,V_y=n\psi_y-\phi n_y$. The first part is drift. The second, integrated over the film and along the channel, gives

$$I_{\rm diff}=\mu\frac WL\,\phi\,(Q_s-Q_d).$$

In units of the prefactor in (1), diffusion is $\tfrac12(P_s-P_d)$, and drift is the rest of $g(\beta_s)-g(\beta_d)$. With a negligible drain term below threshold, the drift share is $(g-P/2)/g\simeq(\tfrac13+2r)\beta_s^2$, which vanishes with the charge.

Since $Q$ depends on $U-V$ alone, differentiating (3) gives

$$\frac{\partial I}{\partial V_{ds}}=\mu\frac WLQ_d,\qquad\frac{\partial I}{\partial U}=\mu\frac WL(Q_s-Q_d).$$

Stopping the integration at position $y$ gives the potential along the channel through $y/L=[g(\beta_s)-g(\beta)]/[g(\beta_s)-g(\beta_d)]$.

## 5. A long silicon fin with HfO2 in the gate insulator

Take a 10 nm silicon film, 50 nm high, with $L=2$ µm and $\mu=250$ cm²/Vs at 300 K. Each side carries 0.8 nm of SiO2 and 2.0 nm of HfO2, so $C=2.90$ µF/cm². The work-function offset is zero, and $n_i=10^{10}$ cm⁻³. Then $\phi=25.85$ mV, $r=0.357$, $a=1.50\times10^{-8}$, and the prefactor of (1) is 0.06923 µA.

**Saturation, $U=V_{ds}=1$ V.** Equation (2) gives $\beta_s=1.4368$ and $\beta_d=8.65\times10^{-5}$. At the source

$$g=10.658-1.032+40.554=50.18,$$

while $g(\beta_d)=3.7\times10^{-9}$. Hence $I=0.06923\times50.18=3.47$ µA, or 69.5 µA per µm of fin height. The quadratic term supplies 81% of $g$, so the plain square law is incomplete even with the correct $V_o$. Diffusion is $10.658/2=5.33$ out of 50.18, or 10.6%.

Equation (8) reads $1.000=0.393+0.484+0.123$ V, so the effective threshold at the source is 0.607 V. The last term of (9) is about 0.5 mV: the surfaces are nearly independent.

At mid-channel $\beta=1.3825$ and $V=0.145$ V. A square law with constant threshold would give $V_o(1-1/\sqrt2)=0.115$ V. By (8), the fall of $V_o$ from 0.3935 to 0.2678 V accounts for 0.126 V, and the falling logarithm for the other 0.019 V.

**Linear region, $V_{ds}=0.05$ V.** Now $g(\beta_d)=40.45$ and $I=0.06923\times(50.18-40.45)=0.674$ µA.

**Off state, $U=0.2$ V, $V_{ds}=1$ V.** Here $\beta_s=4.14\times10^{-3}$ and $I=0.593$ pA, which (4) reproduces to the printed digits. The predicted drift share, $1.047\times(4.14\times10^{-3})^2=1.8\times10^{-5}$, agrees with the computed 0.0018%.

**Conductances, $U=1$ V, $V_{ds}=0.4$ V.** The values are $\partial I/\partial U=11.59$ µS and $\partial I/\partial V_{ds}=2.68$ µS. Their sum must be $\mu(W/L)Q_s=6.25\times2.2835=14.27$ µS, with the mobility factor in cm²/Vs and the charge in µC/cm², and it is.

**Tests.** Poisson's equation was solved numerically by collocation, without $\beta$, and the double integral (3) was evaluated for $(U,V_{ds})=(1,0.05)$, $(1,1)$, $(0.6,0.3)$ and $(0.2,1)$ V. The largest deviation of (1), relative to the integral, was $3\times10^{-11}$. In the same solver, at $U=0.2$ V and $V_{ds}=0.3$ V, doubling $t$ at fixed $C$ multiplied the integrated charge, and hence the current, by 1.9999. Halving $C$ at fixed $t$ multiplied it by 1.0000. At $U-V=0.30$ V the correction coefficient in (7), extracted from the full $g$, was 1.046 against the predicted 1.047. These results confirm the mathematics within the model.

## 6. Where the model departs from a real fin

The dimensions, voltages and mobility are rough typical values for a silicon fin, with two exceptions. Logic fins have gates of some tens of nanometres or less, far shorter than 2 µm, and usually run below 1 V. The current therefore describes a long test device. The classical treatment of electrons across the film is a large source of error. A self-consistent Schrödinger-Poisson calculation, with (100) side walls, hard walls and anisotropic valleys, lowers the saturated current by 25% relative to (1), Fermi-Dirac statistics included. With (110) side walls, common in real fins, the same model gives 28%. Fermi-Dirac statistics alone, for classical electrons, lower the current by 3%; they matter because the Boltzmann surface density at the source is 5.6 times the conduction-band effective density of states, so the surface is degenerate.

In the off state confinement lowers the charge by 40% at the same gate voltage for (100) walls (42% for (110) walls), equivalent to a threshold shift of $\phi\ln(1/0.596)\approx13$ mV. By (1), such a shift would cost about 5% of the saturated current. The causes of the rest of the 25% were not separated.

Constant mobility is a weakness of similar size. If mobility falls as the surface field to the power 0.3, a rough exponent, and equals 250 cm²/Vs at the source, it rises towards the drain and the current increases by 21%; an exponent of 0.4 would give 31%. Velocity saturation, estimated by the factor $1/[1+\mu V_o/(v_{\rm sat}L)]$ with $v_{\rm sat}=10^7$ cm/s, removes about 5%, but the loss depends strongly on the assumed velocity-field law. These separate estimates should not simply be added. For $L=20$ nm the same ratio $\mu V_o/(v_{\rm sat}L)$ would be about 5, so (1) cannot be carried over to such a device.

The gradual-channel assumption can be judged from a disturbance $\cos(kx)e^{-ky}$ in a charge-free film. With the insulator treated as one-dimensional, its surface condition is $k\tan(kt/2)=C/\varepsilon$. The slowest mode decays over $1/k=5.2$ nm, and the channel is 387 times longer. The estimate does not cover the high-field region near a saturated drain.

At the source in the on state, the insulator fields are 3.3 MV/cm in SiO2 and 0.64 MV/cm in HfO2, below rough breakdown strengths of 10 and 4 MV/cm. The margin is much smaller in the off state where a gate overlaps the drain: for $10^{20}$ donors per cm³ in the drain and $V_{ds}=1$ V, a depletion estimate gives about 9 MV/cm in SiO2 at $U=0.2$ V. At $U=0$ it gives about 10 MV/cm, which leaves no margin. A semiclassical tunnelling estimate gives about 2 nA if the source charge and field are applied to the whole gate area. With the charge falling along the saturated channel it gives about 0.7 nA, or $2\times10^{-4}$ of the drain current. It depends exponentially on rough barriers and masses: raising the HfO2 mass from 0.15 to 0.25 $m_0$ lowers it tenfold, so it fixes an order of magnitude at best.

At 358 K, with the work-function offset and the silicon gap (1.12 eV) held fixed and mobility taken as $T^{-3/2}$, the saturated current falls by 19% and the off current grows 11-fold. The off current follows (4): $n_i$ rises 44-fold, but $e^{U/\phi}$ and the mobility fall. The real gap narrows on heating; including this, $n_i$ rises about 57-fold, the off current grows about 15-fold and the saturated current falls by about 17%.

The fin top is assumed ungated; a gate there would add 10% to the gated perimeter. Interface traps, series resistance, surface roughness and wavefunction penetration into the insulator are left out and were not estimated. The same holds for off-state leakage at the drain, by band-to-band tunnelling or by tunnelling between the drain and an overlapping gate. Either may exceed the 0.593 pA found here, which is the channel current alone and not the total off current of a real fin. The remaining computed values are in the numerical output.

## Table of computed values

```
film thickness 10.0 nm, fin height 50 nm, length 2.0 um
SiO2 0.8 nm, HfO2 2.0 nm on each side
relative permittivities Si 11.7, SiO2 3.9, HfO2 20.0
temperature 300 K, ni 1.0e+10 cm^-3, mobility 250 cm2/Vs
thermal voltage 25.852 mV
insulator capacitance per gate 2.902 uF/cm2
r = 0.35700, a = 1.4956e-08 (no unit)
phi ln(2/a) = 0.4837 V
current prefactor 0.06923 uA
on bias: gate 1.00 V, drain 1.00 V, offset 0 V
beta source 1.436796, beta drain 8.64760e-05 (rad)
source terms: beta tan 10.6581, -beta^2/2 -1.0322, r(beta tan)^2 40.5536
g source 50.17948, g drain 3.7391e-09 (no unit)
saturated current 3.4742 uA = 69.483 uA/um of fin height
source charge, both halves 2.2835 uC/cm2
source insulator voltage drop 0.3935 V
drift share of saturated current 89.38 %
quasi-Fermi potential at mid-channel 0.1451 V, beta there 1.38250 rad
linear bias: drain 0.05 V, beta drain 1.421729 rad, g drain 40.45002
linear current 0.6736 uA
off bias: gate 0.20 V, drain 1.00 V, beta source 4.13821e-03 rad
off current 0.5928 pA, diffusion formula 0.5928 pA
off drift share 0.0018 %
at drain 0.4 V, gate 1 V: gm 11.5932 uS, gds 2.6786 uS
largest current error against double integral 3.3e-11 (relative)
largest potential error 1.3e-10 (units of phi)
weak-inversion coefficient: found 1.0455, formula 1.0473
subthreshold charge ratio: double thickness 1.99994, half capacitance 0.99999
--- neglected effects, change of saturated current unless stated ---
Fermi-Dirac statistics -2.8 %
confinement with Fermi statistics -24.6 %
masses used 0.92, 0.19 m0; off-state charge change -40.4 %
mobility ~ field^-0.3, fixed at source +21.2 %
velocity saturation at 1e+07 cm/s -4.7 %
surface field in film 1.102 MV/cm
field in SiO2 3.31 MV/cm (rough strength 10), HfO2 0.64 MV/cm (rough strength 4)
barriers SiO2 3.1, HfO2 1.5 eV; masses 0.5, 0.15 m0
gate tunnelling estimate 1.1e+00 A/cm2, 2.2e+00 nA, 6e-04 of drain current
at 358 K: ni 4.36e+11 cm^-3, on current -19.3 %, off current x 11.4
hole charge: potential shift below 0.47 nV
gated fin top would add perimeter 10 %
lateral decay length 5.17 nm, channel is 387 times longer
```
